**Mott-Ioffe-Regel resistivity compared with narrow copper lines**

The program evaluates \(\rho_{\rm MIR}=3\pi^2\hbar/(e^2k_F)\), the free-electron resistivity at \(k_F\lambda=1\), where \(k_F\) is the Fermi wavenumber and \(\lambda\) the mean free path. It asserts that a lattice count of states reproduces the relation between density and \(k_F\), and that a direct Kubo bubble integral agrees with the Drude formula for weak scattering. It also asserts the closed form of the ratio of the Kubo bubble to the Drude conductivity at four values of \(k_F\lambda\), down to 1. This ratio is taken at fixed Fermi energy with a constant level width, and it leaves out interference between scattering paths, so its excess over 1 is not the error of the Drude formula at fixed density. For a round wire with diffuse walls, quadrature confirms the mean distance to the wall and the approach of the effective path to the wire diameter when the bulk path is much longer. The output gives 894 µΩ cm at \(k_F\lambda=1\), and 289 and 142 µΩ cm when \(\lambda\) equals the electron spacing \(n^{-1/3}\) and the Fermi wavelength. A rough line resistivity of 10 µΩ cm corresponds to \(k_F\lambda\approx89\), and the program asserts that it lies more than a factor of ten below the lowest of the three criteria. The copper density and resistivities are rough inputs, not computed results.

## Check in Python

```python
"""Mott-Ioffe-Regel (MIR) resistivity of a free-electron metal.

Result under test: rho_MIR = 3 pi^2 hbar / (e^2 kF) at kF*lambda = 1,
and its comparison with rough resistivities of narrow copper lines.
n: electron density, kF: Fermi wavenumber, lambda: mean free path,
EF: Fermi energy, Gamma = hbar/(2 tau): half-width of a level,
g = Gamma/EF, d: wire diameter, lambda0: mean free path in bulk.
The Kubo bubble is integrated directly and compared with Drude.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import hbar, e, m_e, pi

TO_MICROOHM_CM = 1e8

# Rough inputs for copper (two figures at most)
density = 8.5e28
rho_bulk = 1.7e-8
rho_line = 10e-8
width = 15e-9

k_fermi = (3 * pi**2 * density) ** (1 / 3)
v_fermi = hbar * k_fermi / m_e
e_fermi = (hbar * k_fermi) ** 2 / (2 * m_e)
spacing = density ** (-1 / 3)


def drude_resistivity(path):
    """Derived formula, free of the electron mass."""
    return 3 * pi**2 * hbar / (e**2 * k_fermi**2 * path)


def kubo_conductivity(path):
    """Direct k integral of v_x^2 (Im G)^2 in SI units, two spins."""
    tau = path / v_fermi
    g = hbar / (2 * tau) / e_fermi

    def integrand(x):
        im_green = g / ((1 - x * x) ** 2 + g * g)
        return x**4 * im_green**2

    edges = [0.0, max(0.0, 1 - 20 * g), 1.0, 1 + 20 * g, np.inf]
    total = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        if high > low:
            total += quad(integrand, low, high, limit=400,
                          epsabs=0, epsrel=1e-10)[0]
    prefactor = 2 * e**2 * hbar / pi / (2 * pi**2)
    return (prefactor * k_fermi**3 * v_fermi**2 / 3
            / e_fermi**2 * total)


def bubble_ratio(g):
    """Kubo bubble over Drude conductivity, fixed EF, constant Gamma."""
    z = 1 + 1j * g
    return (z**1.5).real + 1.5 * g * (z**0.5).imag


def gauss(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def wall_distances(diameter):
    """In-plane distances to the wall and normalized weights."""
    radius = diameter / 2
    r, wr = gauss(0, radius, 60)
    phi, wphi = gauss(0, pi, 120)
    r2, p2 = np.meshgrid(r, phi, indexing="ij")
    root = np.sqrt(radius**2 - (r2 * np.sin(p2)) ** 2)
    distance = -r2 * np.cos(p2) + root
    weight = np.outer(wr * 2 * r / radius**2, wphi / pi)
    return distance.ravel(), weight.ravel()


def wire_path(diameter, lambda0):
    """Effective path in a round wire with fully diffuse walls."""
    distance, weight = wall_distances(diameter)
    theta, wtheta = gauss(0, pi / 2, 200)
    total = 0.0
    for t, wt in zip(theta, wtheta):
        gain = -np.expm1(-distance / (lambda0 * np.sin(t)))
        total += (wt * np.sin(t) * 3 * np.cos(t) ** 2
                  * np.dot(weight, gain))
    return lambda0 * total


# Count states: periodic box of side L, k = 2 pi (integers) / L
radius_int = 40
axis = np.arange(-radius_int, radius_int + 1) ** 2
squares = (axis[:, None, None] + axis[None, :, None]
           + axis[None, None, :])
electrons = 2 * np.count_nonzero(squares <= radius_int**2)
k_from_count = (3 * pi**2 * electrons) ** (1 / 3)
# finite box: surface fluctuation of the lattice count
assert abs(k_from_count / (2 * pi * radius_int) - 1) < 2e-3

# Drude formula against the Kubo integral for weak scattering
weak = 1000 / k_fermi
drude_check = kubo_conductivity(weak) * drude_resistivity(weak)
assert abs(drude_check - 1) < 2e-6

# Closed ratio against the Kubo integral, down to the limit
for product in (1.0, 2.0, 5.0, 20.0):
    path = product / k_fermi
    direct = kubo_conductivity(path) * drude_resistivity(path)
    assert abs(direct / bubble_ratio(1 / product) - 1) < 1e-7
# Small-g expansion: the next term is of order g^4
assert abs((bubble_ratio(0.02) - 1) / 0.02**2 - 3 / 8) < 1e-3

# Level width at the limit, from tau
tau_mir = 1 / (k_fermi * v_fermi)
gamma_mir = hbar / (2 * tau_mir)
assert abs(gamma_mir / e_fermi - 1) < 1e-12

# Diffuse wire: mean wall distance and long-path limit
dist, wgt = wall_distances(1.0)
mean_distance = np.dot(dist, wgt)
assert abs(mean_distance - 4 / (3 * pi)) < 1e-3
thin_limit = wire_path(1.0, 1e4)
# remaining correction is of order (d/lambda0) log(lambda0/d)
assert abs(thin_limit - 1) < 2e-3

# Worked numbers
rho_mir = drude_resistivity(1 / k_fermi)
rho_spacing = drude_resistivity(spacing)
rho_two_pi = drude_resistivity(2 * pi / k_fermi)
rho_kubo = 1 / kubo_conductivity(1 / k_fermi)
rho_lambda = drude_resistivity(1.0)
path_bulk = rho_lambda / rho_bulk
path_line = rho_lambda / rho_line
path_wire = wire_path(width, path_bulk)
rho_wire = drude_resistivity(path_wire)
g_line = 1 / (k_fermi * path_line)

assert path_wire < min(width, path_bulk)
assert rho_bulk < rho_wire < rho_line
strictest = min(rho_mir, rho_spacing, rho_two_pi)
assert strictest / rho_line > 10


def show(label, value, unit="", form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


c = TO_MICROOHM_CM
show("Input density, rough", density, "m^-3", ".2g")
show("Input bulk resistivity, rough", rho_bulk * c, "microohm cm")
show("Input line resistivity, rough", rho_line * c, "microohm cm")
show("Input line width, rough", width * 1e9, "nm")
show("hbar/e^2", hbar / e**2, "ohm", ".5g")
show("Fermi wavenumber", k_fermi * 1e-9, "nm^-1", ".4g")
show("1/kF", 1e9 / k_fermi, "nm")
show("Spacing n^(-1/3)", spacing * 1e9, "nm")
show("kF times spacing", k_fermi * spacing, "", ".4g")
show("Fermi velocity", v_fermi, "m/s")
show("Fermi energy", e_fermi / e, "eV")
show("Relaxation time at kF lambda = 1", tau_mir, "s")
show("Gamma at kF lambda = 1", gamma_mir / e, "eV")
show("rho times lambda", rho_lambda, "ohm m^2")
show("MIR, kF lambda = 1", rho_mir, "ohm m")
show("MIR, kF lambda = 1", rho_mir * c, "microohm cm")
show("MIR, lambda = spacing", rho_spacing * c, "microohm cm")
show("MIR, kF lambda = 2 pi", rho_two_pi * c, "microohm cm")
show("Bubble/Drude conductivity at limit, fixed EF", bubble_ratio(1.0), "", ".4g")
show("Kubo bubble resistivity at limit, fixed EF", rho_kubo * c, "microohm cm")
show("Bubble/Drude minus 1 for line, fixed EF", bubble_ratio(g_line) - 1, "", ".2g")
show("Kubo*rho_Drude - 1, kF lambda=1000", drude_check - 1, "", ".2g")
show("Bulk mean free path", path_bulk * 1e9, "nm")
show("Bulk kF lambda", k_fermi * path_bulk)
show("Line effective path", path_line * 1e9, "nm")
show("Line kF lambda", k_fermi * path_line)
show("MIR (kF lambda = 1) / line", rho_mir / rho_line)
show("MIR (lambda = spacing) / line", rho_spacing / rho_line)
show("MIR (kF lambda = 2 pi) / line", rho_two_pi / rho_line)
show("Mean wall distance / diameter", mean_distance, "", ".4f")
show("Thin-wire path/d, lambda0 = 10^4 d", thin_limit, "", ".4f")
show("Diffuse wire path at line width", path_wire * 1e9, "nm")
show("Diffuse wire resistivity", rho_wire * c, "microohm cm")
print("all assertions hold")
```

Running it gives:

```
Input density, rough: 8.5e+28 m^-3
Input bulk resistivity, rough: 1.7 microohm cm
Input line resistivity, rough: 10 microohm cm
Input line width, rough: 15 nm
hbar/e^2: 4108.2 ohm
Fermi wavenumber: 13.6 nm^-1
1/kF: 0.0735 nm
Spacing n^(-1/3): 0.227 nm
kF times spacing: 3.094
Fermi velocity: 1.57e+06 m/s
Fermi energy: 7.05 eV
Relaxation time at kF lambda = 1: 4.67e-17 s
Gamma at kF lambda = 1: 7.05 eV
rho times lambda: 6.57e-16 ohm m^2
MIR, kF lambda = 1: 8.94e-06 ohm m
MIR, kF lambda = 1: 894 microohm cm
MIR, lambda = spacing: 289 microohm cm
MIR, kF lambda = 2 pi: 142 microohm cm
Bubble/Drude conductivity at limit, fixed EF: 1.326
Kubo bubble resistivity at limit, fixed EF: 674 microohm cm
Bubble/Drude minus 1 for line, fixed EF: 4.7e-05
Kubo*rho_Drude - 1, kF lambda=1000: 3.7e-07
Bulk mean free path: 38.7 nm
Bulk kF lambda: 526
Line effective path: 6.57 nm
Line kF lambda: 89.4
MIR (kF lambda = 1) / line: 89.4
MIR (lambda = spacing) / line: 28.9
MIR (kF lambda = 2 pi) / line: 14.2
Mean wall distance / diameter: 0.4244
Thin-wire path/d, lambda0 = 10^4 d: 0.9996
Diffuse wire path at line width: 10.3 nm
Diffuse wire resistivity: 6.35 microohm cm
all assertions hold
```
